# Remanent polarisation of a randomly oriented tetragonal ferroelectric polycrystal: verification in Python

```python
"""
Remanent polarisation of a randomly oriented tetragonal ferroelectric.

Result under test (Pr = remanent, Ps = spontaneous polarisation):
  all six <001> directions accessible: Pr/Ps = (3 sqrt2/pi) atan(1/sqrt2)
  180-degree reversal only, axis shares independent of grain orientation:
  Pr/Ps = 1/2
Symbols: n = poling direction seen from the crystal, m = max|n_i|,
theta = angle between n and the best crystal axis, phi = azimuth about it.
Random rotations and direct quadrature are compared with closed forms.
The film parameters are rough inputs, not a matched set for one PZT film:
Ps = 70 uC/cm2 goes with c/a near 1.05 and relative permittivity near 125,
which would raise the clamping and boundary fields about threefold.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.transform import Rotation

MV_CM = 1.0e8      # V/m in one MV/cm
UC_CM2 = 1.0e-2    # C/m^2 in one uC/cm^2

# ---------- closed forms ----------
cell_integral = 2*np.sqrt(2)*np.arctan(1/np.sqrt(2))
six_way = 6*cell_integral/(4*np.pi)
frozen = 0.5
m_squared = 1/3 + 2/(np.sqrt(3)*np.pi)
spread_six = np.sqrt(m_squared - six_way**2)

# ---------- quadrature of the definition over one octant ----------
points = 1500
z = ((np.arange(points) + 0.5)/points)[:, None]
phi = ((np.arange(points) + 0.5)/points*np.pi/2)[None, :]
rho = np.sqrt(1 - z**2)
largest = np.maximum(z, np.maximum(rho*np.cos(phi), rho*np.sin(phi)))
six_quadrature = largest.mean()
mean_sine = np.sqrt(1 - largest**2).mean()
assert abs(six_quadrature - six_way) < 1e-5
assert abs((largest**2).mean() - m_squared) < 1e-5
# The cell mask has a sharp edge, so its grid error is first order.
in_cell = largest == z
assert abs(2*np.pi*(in_cell*z).mean() - cell_integral) < 3e-3
for angle in (0.0, 0.3, 0.7):
    edge = brentq(lambda t: np.cos(t) - np.sin(t)*np.cos(angle), 0.1, 1.5)
    assert abs(np.sin(edge)**2 - 1/(1 + np.cos(angle)**2)) < 1e-10
edge_integral = 4*quad(lambda a: 1/(1 + np.cos(a)**2), 0, np.pi/4)[0]
assert abs(edge_integral - cell_integral) < 1e-10

# ---------- random grains with explicit domain choice ----------
rng = np.random.default_rng(12345)
grains = 400000
rotation = Rotation.from_quat(rng.normal(size=(grains, 4))).as_matrix()
axes = np.transpose(rotation, (0, 2, 1))
directions = np.concatenate([axes, -axes], axis=1)
row = np.arange(grains)
start = rng.integers(0, 6, grains)
initial = directions[row, start]
best = np.argmax(directions[:, :, 2], axis=1)
poled = directions[row, best]
reverse = directions[row, (start + 3) % 6]
flipped = np.where((reverse[:, 2] > initial[:, 2])[:, None],
                   reverse, initial)
six_random = poled[:, 2].mean()
frozen_random = flipped[:, 2].mean()
# Sampling errors are below 0.001; tolerances allow several of them.
assert np.all(np.abs(initial.mean(axis=0)) < 5e-3)
assert abs(six_random - six_way) < 1.5e-3
assert abs(frozen_random - frozen) < 2.5e-3
assert np.all(np.abs(poled[:, :2].mean(axis=0)) < 5e-3)
assert np.all(np.abs(flipped[:, :2].mean(axis=0)) < 5e-3)
# Several domains per grain, frozen axis fractions independent of orientation.
fractions = rng.dirichlet([1.0, 2.0, 4.0], grains)
multidomain = (fractions*np.abs(axes[:, :, 2])).sum(axis=1).mean()
assert abs(multidomain - frozen) < 2.5e-3
# Shares of domains that stay, reverse, or turn by 90 degrees.
stay = np.mean(best == start)
turn180 = np.mean(best == (start + 3) % 6)
turn90 = 1 - stay - turn180
assert abs(stay - 1/6) < 4e-3 and abs(turn180 - 1/6) < 4e-3
assert abs(turn90 - 2/3) < 4e-3
# Earlier poling biases the axes available to 180-degree switching.
opposite = directions[row, (best + 3) % 6]
reversed_poled = np.maximum(-poled[:, 2], -opposite[:, 2]).mean()
sideways_random = np.maximum(poled[:, 0], opposite[:, 0]).mean()
sideways = 2/np.pi*mean_sine
assert abs(reversed_poled - six_way) < 1.5e-3
assert abs(sideways_random - sideways) < 2.5e-3
assert sideways < frozen

# ---------- one grain and ideal textures ----------
def grain_bounds(vector):
    """Best of six, and average over the three frozen axes."""
    unit = np.abs(np.array(vector, float))
    unit = unit/np.linalg.norm(unit)
    return unit.max(), unit.mean(), unit

one_six, one_frozen, one_n = grain_bounds([2, 3, 6])
t001_six, t001_frozen, _ = grain_bounds([0, 0, 1])
t111_six, t111_frozen, _ = grain_bounds([1, 1, 1])
worst_angle = np.degrees(np.arccos(t111_six))
assert largest.min() >= t111_six - 1e-12
assert largest.min() < t111_six + 1e-3

# ---------- film parameters, rough ----------
ps = 70*UC_CM2
thickness = 200e-9
eps_film = 400.0
coercive = 0.06*MV_CM
ratio_ca = 1.03
young, poisson = 80e9, 0.30
dead_thickness, eps_dead = 0.5e-9, 40.0
oxide_thickness, eps_oxide = 3e-9, 3.9
oxide_breakdown = 10*MV_CM
curie, room, hot = 700.0, 298.0, 358.0
pr_six, pr_frozen = six_way*ps, frozen*ps

# ---------- substrate clamping of the mean poling strain ----------
distortion = ratio_ca - 1
strain_out = distortion*(m_squared - 1/3)
strain_in = -strain_out/2
change = distortion*((poled**2).mean(axis=0) - (initial**2).mean(axis=0))
assert np.allclose(change, [strain_in, strain_in, strain_out],
                   atol=distortion*5e-3)
elastic_energy = young/(1 - poisson)*strain_in**2
compliance = (np.eye(3)*(1 + poisson) - poisson)/young
stress = np.linalg.solve(compliance[:2, :2], [strain_in, strain_in])
assert np.isclose(0.5*stress.sum()*strain_in, elastic_energy)
gain = pr_six - pr_frozen
hold_field = 2*elastic_energy/gain
found = minimize_scalar(
    lambda q: (elastic_energy*q*q - gain*hold_field*q)/elastic_energy)
assert abs(found.x - 1) < 1e-5
assert hold_field > coercive

# ---------- unscreened charge at a grain boundary ----------
jump = np.sqrt(1 - m_squared)
neighbour_jump = poled[::2, 0] - poled[1::2, 0]
assert abs(np.sqrt(np.mean(neighbour_jump**2)) - jump) < 5e-3
boundary_charge = jump*ps
boundary_field = boundary_charge/(2*epsilon_0*eps_film)
coulomb = quad(lambda r: 0.5*r/(r*r + 1)**1.5, 0, np.inf)[0]
assert np.isclose(coulomb*boundary_charge/(epsilon_0*eps_film),
                  boundary_field, rtol=1e-6)
assert boundary_field > coercive

# ---------- depolarisation by a series layer at short circuit ----------
def series_fields(pol, layer, eps_layer):
    """Fields in film and layer for fixed remanent polarisation."""
    film = -pol/(epsilon_0*(eps_film + eps_layer*thickness/layer))
    other = -film*thickness/layer
    matrix = np.array([[thickness, layer], [eps_film, -eps_layer]])
    solved = np.linalg.solve(matrix, [0, -pol/epsilon_0])
    assert np.allclose(solved, [film, other], rtol=1e-8)
    return film, other

dead_film, _ = series_fields(pr_six, dead_thickness, eps_dead)
dead_loss = -epsilon_0*(eps_film - 1)*dead_film/pr_six
gate_film, gate_oxide = series_fields(pr_six, oxide_thickness, eps_oxide)
oxide_charge = epsilon_0*eps_oxide*oxide_breakdown
assert gate_oxide > oxide_breakdown
assert abs(gate_film) > coercive
assert oxide_charge < pr_frozen

# ---------- twin angle of the tetragonal cell ----------
twin = np.pi/2 - 2*np.arctan(1/ratio_ca)
diagonal = np.array([1, ratio_ca])/np.hypot(1, ratio_ca)
polar = np.array([0.0, 1.0])
mirrored = 2*(diagonal @ polar)*diagonal - polar
assert np.isclose(np.pi/2 - np.arccos(mirrored @ polar), twin)
twin_bound = twin*jump
theta = np.arccos(np.clip(poled[:, 2], -1, 1))
shifted = np.cos(np.maximum(theta - twin, 0)).mean() - six_random
assert 0 < shifted < twin_bound

# ---------- temperature, second-order Landau estimate ----------
def landau_order(temperature):
    slope = (temperature - curie)/curie
    return minimize_scalar(lambda p: slope*p*p/2 + p**4/4,
                           bounds=(0.01, 2), method="bounded",
                           options={"xatol": 1e-9}).x

hot_ratio = np.sqrt((curie - hot)/(curie - room))
assert abs(landau_order(hot)/landau_order(room) - hot_ratio) < 1e-5

# ---------- output ----------
def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())

show("Cell integral of cos(theta)", cell_integral, 4, "sr")
show("Six directions, closed form Pr/Ps", six_way, 4)
show("Six directions, quadrature", six_quadrature, 4)
show("Six directions, random grains", six_random, 3)
show("180-degree only, closed form Pr/Ps", frozen, 4)
show("180-degree only, random grains", frozen_random, 3)
show("180-degree only, multidomain grains", multidomain, 3)
show("Mean of m squared", m_squared, 4)
show("Standard deviation of m", spread_six, 3)
print(f"Shares stay/180/90: {stay:.3f} {turn180:.3f} {turn90:.3f}")
show("Poled first, then reversed by 180, |Pr|/Ps", reversed_poled, 3)
show("Poled sideways first, then 180 only", sideways, 3)
show("Largest angle to nearest direction", worst_angle, 1, "deg")
print("Example grain n:", " ".join(f"{c:.3f}" for c in one_n))
print(f"Example grain six/frozen: {one_six:.3f} {one_frozen:.3f}")
print(f"(001) fibre six/frozen: {t001_six:.3f} {t001_frozen:.3f}")
print(f"(111) fibre six/frozen: {t111_six:.3f} {t111_frozen:.3f}")
show("Input Ps", ps/UC_CM2, 0, "uC/cm2")
show("Input film thickness", thickness*1e9, 0, "nm")
show("Input film relative permittivity", eps_film, 0)
show("Input coercive field", coercive/MV_CM, 2, "MV/cm")
show("Input c/a", ratio_ca, 2)
print(f"Input Young, Poisson: {young/1e9:.0f} GPa, {poisson:.2f}")
print(f"Input dead layer: {dead_thickness*1e9:.1f} nm, eps {eps_dead:.0f}")
print(f"Input SiO2: {oxide_thickness*1e9:.0f} nm, eps {eps_oxide:.1f}")
show("Input SiO2 breakdown field", oxide_breakdown/MV_CM, 0, "MV/cm")
print(f"Input Curie, room, hot: {curie:.0f}, {room:.0f}, {hot:.0f} K")
show("Pr, six directions", pr_six/UC_CM2, 1, "uC/cm2")
show("Pr, 180-degree only", pr_frozen/UC_CM2, 1, "uC/cm2")
show("Pr gained by 90-degree turns", gain/UC_CM2, 1, "uC/cm2")
show("Free poling strain along field", strain_out*100, 2, "%")
show("Free poling strain in plane", strain_in*100, 2, "%")
show("Clamping energy density", elastic_energy/1e6, 2, "MJ/m3")
show("Mean-strain field to hold all 90-degree turns, random-share model", hold_field/MV_CM, 2, "MV/cm")
show("Boundary charge, rms", boundary_charge/UC_CM2, 1, "uC/cm2")
show("Boundary field, unscreened", boundary_field/MV_CM, 2, "MV/cm")
show("Dead-layer field in film", dead_film/MV_CM, 3, "MV/cm")
show("Dead-layer dielectric loss of Pr", dead_loss*100, 1, "%")
show("SiO2 case, field in film", gate_film/MV_CM, 2, "MV/cm")
show("SiO2 case, field in oxide", gate_oxide/MV_CM, 0, "MV/cm")
show("Charge SiO2 carries at breakdown", oxide_charge/UC_CM2, 2, "uC/cm2")
show("Twin angle departure from 90", np.degrees(twin), 2, "deg")
show("Bound on twin-angle change of six-direction Pr/Ps", twin_bound, 3)
show("Ps(hot)/Ps(room), Landau", hot_ratio, 3)
show("Pr six directions, hot", hot_ratio*pr_six/UC_CM2, 1, "uC/cm2")
show("Pr 180-degree only, hot", hot_ratio*pr_frozen/UC_CM2, 1, "uC/cm2")
print("all assertions hold")
```

It prints:

```
Cell integral of cos(theta): 1.7408 sr
Six directions, closed form Pr/Ps: 0.8312
Six directions, quadrature: 0.8312
Six directions, random grains: 0.831
180-degree only, closed form Pr/Ps: 0.5000
180-degree only, random grains: 0.500
180-degree only, multidomain grains: 0.500
Mean of m squared: 0.7009
Standard deviation of m: 0.100
Shares stay/180/90: 0.166 0.167 0.667
Poled first, then reversed by 180, |Pr|/Ps: 0.831
Poled sideways first, then 180 only: 0.330
Largest angle to nearest direction: 54.7 deg
Example grain n: 0.286 0.429 0.857
Example grain six/frozen: 0.857 0.524
(001) fibre six/frozen: 1.000 0.333
(111) fibre six/frozen: 0.577 0.577
Input Ps: 70 uC/cm2
Input film thickness: 200 nm
Input film relative permittivity: 400
Input coercive field: 0.06 MV/cm
Input c/a: 1.03
Input Young, Poisson: 80 GPa, 0.30
Input dead layer: 0.5 nm, eps 40
Input SiO2: 3 nm, eps 3.9
Input SiO2 breakdown field: 10 MV/cm
Input Curie, room, hot: 700, 298, 358 K
Pr, six directions: 58.2 uC/cm2
Pr, 180-degree only: 35.0 uC/cm2
Pr gained by 90-degree turns: 23.2 uC/cm2
Free poling strain along field: 1.10 %
Free poling strain in plane: -0.55 %
Clamping energy density: 3.47 MJ/m3
Mean-strain field to hold all 90-degree turns, random-share model: 0.30 MV/cm
Boundary charge, rms: 38.3 uC/cm2
Boundary field, unscreened: 0.54 MV/cm
Dead-layer field in film: -0.040 MV/cm
Dead-layer dielectric loss of Pr: 2.4 %
SiO2 case, field in film: -1.00 MV/cm
SiO2 case, field in oxide: 66 MV/cm
Charge SiO2 carries at breakdown: 3.45 uC/cm2
Twin angle departure from 90: 1.69 deg
Bound on twin-angle change of six-direction Pr/Ps: 0.016
Ps(hot)/Ps(room), Landau: 0.922
Pr six directions, hot: 53.7 uC/cm2
Pr 180-degree only, hot: 32.3 uC/cm2
all assertions hold
```
